# Cube-Root Growth of the Plasma-Immersion Nitriding Sheath After a Voltage Step: a numerical check

```python
# RESULT UNDER TEST: after a sudden voltage step, quasi-static Child flow gives
#     s(t) = s0 * (1 + 2*wp*t/3)**(1/3)
# s: sheath thickness, s0 = sqrt(2 eps0 V0/(e n0)): ion-matrix sheath,
# wp = sqrt(e^2 n0/(eps0 M)): ion plasma frequency, M: ion mass,
# n0: plasma density, V0: voltage magnitude, u0 = sqrt(2 e V0/M) = wp*s0.
# Reduced units: length s0, time 1/wp, speed u0; the voltage is then 1/2.
# The law is compared with a cold-ion calculation that does not use Child flow.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq


def sheath_law(time):
    return (1 + 2 * np.asarray(time) / 3) ** (1 / 3)


def cold_ion_sheath(end_time, dt=0.02, spacing=0.0005, rise=0.0):
    """Follow ions labelled by initial position; electrons leave the sheath.

    The field on an ion is edge - label. The voltage equals the integral of
    position over label, for ions between electrode and sheath edge.
    Returns time, edge, label now reaching the electrode, integral of speed.
    """
    label = np.arange(0, 1.2 * float(sheath_law(end_time)) + 0.5, spacing)
    position = label.copy()
    velocity = np.zeros_like(label)
    steps = int(round(end_time / dt))
    edge = np.zeros(steps + 1)
    collected = np.zeros(steps + 1)
    speed_sum = np.zeros(steps + 1)
    edge[0] = 1.0 if rise == 0 else 0.0
    first = 1
    for n in range(1, steps + 1):
        last = int(edge[n - 1] / spacing) + 2
        active = slice(first - 1, last)
        kick = dt if n > 1 else dt / 2
        velocity[active] -= kick * np.maximum(edge[n - 1] - label[active], 0)
        position[active] += dt * velocity[active]
        while position[first] <= 0:
            first += 1
        inside = position[first]
        fraction = inside / (inside - position[first - 1])
        moment = spacing * (position[first:last + 1].sum()
                            - 0.5 * (inside + position[last])
                            + 0.5 * inside * fraction)
        voltage = 0.5 if rise == 0 else 0.5 * min(n * dt / rise, 1.0)
        edge[n] = np.sqrt(max(label[last] ** 2 + 2 * voltage - 2 * moment, 0))
        collected[n] = label[first] - spacing * fraction
        speed_sum[n] = -spacing * velocity[first:last].sum()
    return np.arange(steps + 1) * dt, edge, collected, speed_sum


def cylinder_flux(radius, edge_radius):
    """Ion flux per radian for cylindrical space-charge-limited inward flow."""
    gap = edge_radius - radius
    start = 1e-4 * gap
    phi = (9 / (4 * np.sqrt(2) * edge_radius)) ** (2 / 3) * start ** (4 / 3)
    slope = 4 * phi / (3 * start)

    def poisson(depth, y):
        return [y[1] / (edge_radius - depth), 1 / np.sqrt(2 * y[0])]

    sol = solve_ivp(poisson, (start, gap), [phi, (edge_radius - start) * slope],
                    rtol=1e-8, atol=1e-12)
    assert sol.success
    return (0.5 / sol.y[0, -1]) ** 1.5


# Child's current from Poisson's equation, energy conservation and its potential
z, S, V, E0, Q, MASS = sp.symbols("z S V E0 Q MASS", positive=True)
potential = V * (z / S) ** sp.Rational(4, 3)
current = E0 * sp.diff(potential, z, 2) * sp.sqrt(2 * Q * potential / MASS)
child = sp.Rational(4, 9) * E0 * sp.sqrt(2 * Q / MASS) * V ** sp.Rational(3, 2) / S**2
assert sp.simplify(current / child - 1) == 0
transit = quad(lambda y: y ** (-2 / 3), 0, 1)[0]
assert abs(transit - 3) < 1e-6

# Example inputs, rough typical values for nitrogen immersion treatment
e, eps0 = const.e, const.epsilon_0
density_cm3, voltage_kV, electron_eV, pulse_us = 1e10, 20.0, 2.0, 5.0
rise_us, radius_cm, pressure_mTorr, gas_K = 0.2, 5.0, 0.2, 300.0
cross_section_cm2 = 3e-15
atom_u = 14.007
n0, V0 = density_cm3 * 1e6, voltage_kV * 1e3
M = 2 * atom_u * const.atomic_mass - const.m_e
s0 = np.sqrt(2 * eps0 * V0 / (e * n0))
wp = np.sqrt(e**2 * n0 / (eps0 * M))
u0 = np.sqrt(2 * e * V0 / M)
uB = np.sqrt(e * electron_eV / M)
pulse = pulse_us * 1e-6
tau = wp * pulse
s_end = float(sheath_law(tau))
s0_cm = s0 * 100


def child_SI(thickness):
    return 4 / 9 * eps0 * np.sqrt(2 * e / M) * V0**1.5 / thickness**2


motion = solve_ivp(lambda t, y: [child_SI(y[0]) / (e * n0)], (0, pulse), [s0],
                   rtol=1e-9, atol=1e-13)
assert motion.success
assert abs(motion.y[0, -1] / (s0 * s_end) - 1) < 1e-6

# Cold-ion calculation against the law and the claims used to justify it
time, edge, collected, speed_sum = cold_ion_sheath(1000.0)
deviation = edge / sheath_law(time) - 1
assert np.max(np.abs(deviation)) < 0.10
assert abs(deviation[-1]) < 0.01
i5, i10 = np.searchsorted(time, [5.0 - 1e-9, 10.0 - 1e-9])
edge_work = (edge[i10] ** 2 - edge[i5] ** 2) / 2
ion_work = (time[1] - time[0]) * speed_sum[i5 + 1:i10 + 1].sum()
assert abs(edge_work / ion_work - 1) < 0.01
charge_ratio = (edge[-1] - collected[-1]) / (2 / (3 * edge[-1]))
assert abs(charge_ratio - 1) < 0.03
i200 = np.searchsorted(time, 200.0 - 1e-9)
excess = edge[-1]**3 - edge[i200]**3 - 2 * (time[-1] - time[i200]) / 3
predicted_excess = 4 * (edge[-1] - edge[i200]) / 5
# omitted higher powers of 1/s still contribute in this finite time window
assert abs(excess / predicted_excess - 1) < 0.20
cold_end = np.interp(tau, time, edge)
dose_reduced = s_end - 2 / (3 * s_end)
cold_dose = np.interp(tau, time, collected)
assert abs(dose_reduced / cold_dose - 1) < 0.05

# Bohm inflow: numerical motion against the implicit solution
b = uB / u0
limit = np.sqrt(2 / (9 * b))
bohm = solve_ivp(lambda t, y: [2 / (9 * y[0]**2) - b], (0, tau), [1.0],
                 rtol=1e-10, atol=1e-12)
assert bohm.success
s_bohm = bohm.y[0, -1]
bohm_time = (limit * (np.arctanh(s_bohm / limit) - np.arctanh(1 / limit))
             - s_bohm + 1) / b
assert abs(bohm_time / tau - 1) < 1e-5

# Finite voltage rise, followed with the same cold-ion equations
rise_run = cold_ion_sheath(tau + 0.1, rise=wp * rise_us * 1e-6)
s_rise = np.interp(tau, rise_run[0], rise_run[1])

# Cylindrical workpiece; the large-radius limit must return planar flow
planar_check = cylinder_flux(1000.0, 1003.0) / 1003.0
assert abs(planar_check / (2 / (9 * 3.0**2)) - 1) < 0.01
a = radius_cm / s0_cm


def cylinder_matrix(R):
    return R**2 / 2 * np.log(R / a) - (R**2 - a**2) / 4 - 0.5


R0 = brentq(cylinder_matrix, a + 1e-6, a + 2)
R_grid = np.linspace(R0, a + 1.3 * s_end, 60)
inverse_speed = [R / cylinder_flux(a, R) for R in R_grid]
elapsed = CubicSpline(R_grid, inverse_speed).antiderivative()
R_end = brentq(lambda R: elapsed(R) - elapsed(R0) - tau, R0, R_grid[-1])
s_cylinder = R_end - a
assert s_cylinder < s_end

# Other neglected effects
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
free_path_cm = 100 / (gas_density * cross_section_cm2 * 1e-4)
collision_fraction = 1 - np.exp(-s_end * s0_cm / free_path_cm)
M_atom = atom_u * const.atomic_mass - const.m_e
s_atomic = float(sheath_law(tau * np.sqrt(M / M_atom)))
debye_cm = 100 * np.sqrt(eps0 * electron_eV / (e * n0))
final_speed = u0 * 2 / (9 * s_end**2)

print("INPUTS (rough typical values)")
print(f"N2+ density = {density_cm3:.1e} cm^-3")
print(f"voltage magnitude = {voltage_kV:.1f} kV")
print(f"electron temperature = {electron_eV:.1f} eV")
print(f"nitrogen atomic mass = {atom_u:.3f} u")
print(f"pulse length = {pulse_us:.1f} us")
print("PLANAR LAW")
print(f"matrix sheath s0 = {s0_cm:.3f} cm")
print(f"ion plasma frequency wp = {wp:.3e} rad/s")
print(f"1/wp = {1e9 / wp:.1f} ns")
print(f"full-voltage ion speed u0 = {u0:.3e} m/s")
print(f"wp*t at pulse end = {tau:.2f} (no unit)")
for t_us in (0.5, 1.0, 2.0, 5.0):
    print(f"sheath at {t_us:.1f} us = {s0_cm * sheath_law(wp*t_us*1e-6):.3f} cm")
print(f"final edge speed = {final_speed:.1f} m/s")
print(f"final Child current = {child_SI(s0*s_end) / 10:.4f} mA/cm^2")
print(f"ions collected per pulse = {density_cm3*s0_cm*dose_reduced:.3e} cm^-2")
print(f"final transit time = {transit*s0*s_end/u0*1e6:.3f} us")
print("COLD-ION CHECK")
for check_time in (0.5, 1, 3, 10, 30, 100, 1000):
    exact = np.interp(check_time, time, edge)
    print(f"wp*t={check_time:g}: cold s/s0={exact:.4f}, law={sheath_law(check_time):.4f}")
print(f"largest cold/law difference = {100*np.max(np.abs(deviation)):.2f} %")
print(f"it occurs at wp*t = {time[np.argmax(np.abs(deviation))]:.2f} (no unit)")
print(f"cold-ion sheath at pulse end = {s0_cm*cold_end:.3f} cm")
print(f"edge/ion-current integral ratio = {edge_work/ion_work:.5f} (no unit)")
print(f"late charge/Child charge = {charge_ratio:.4f} (no unit)")
print(f"late s^3 excess: cold = {excess:.3f}, predicted = {predicted_excess:.3f} (s0^3)")
print("NEGLECTED EFFECTS")
print(f"Bohm speed = {uB:.1f} m/s")
print(f"Bohm-limited final thickness sm = {s0_cm*limit:.3f} cm")
print(f"pulse-end sheath with Bohm inflow = {s0_cm*s_bohm:.3f} cm")
print(f"change from Bohm inflow = {100*(s_bohm/s_end-1):.2f} %")
print(f"voltage rise = {rise_us:.2f} us; wp*rise = {wp*rise_us*1e-6:.2f}")
print(f"cold-ion sheath with this rise = {s0_cm*s_rise:.3f} cm")
print(f"change from finite rise = {100*(s_rise/cold_end-1):.2f} %")
print(f"workpiece radius = {radius_cm:.1f} cm")
print(f"cylinder matrix sheath = {s0_cm*(R0-a):.3f} cm")
print(f"cylinder sheath at pulse end = {s0_cm*s_cylinder:.3f} cm")
print(f"change from curvature = {100*(s_cylinder/s_end-1):.2f} %")
print(f"gas: {pressure_mTorr:.2f} mTorr, {gas_K:.0f} K")
print(f"assumed collision cross-section = {cross_section_cm2:.1e} cm^2")
print(f"ion free path = {free_path_cm:.1f} cm")
print(f"collision chance across final sheath = {100*collision_fraction:.1f} %")
print(f"sheath for pure N+ = {s0_cm*s_atomic:.3f} cm")
print(f"change for pure N+ = {100*(s_atomic/s_end-1):.2f} %")
print(f"Debye length = {debye_cm:.4f} cm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values)
N2+ density = 1.0e+10 cm^-3
voltage magnitude = 20.0 kV
electron temperature = 2.0 eV
nitrogen atomic mass = 14.007 u
pulse length = 5.0 us
PLANAR LAW
matrix sheath s0 = 1.487 cm
ion plasma frequency wp = 2.496e+07 rad/s
1/wp = 40.1 ns
full-voltage ion speed u0 = 3.712e+05 m/s
wp*t at pulse end = 124.82 (no unit)
sheath at 0.5 us = 3.129 cm
sheath at 1.0 us = 3.871 cm
sheath at 2.0 us = 4.830 cm
sheath at 5.0 us = 6.517 cm
final edge speed = 4293.1 m/s
final Child current = 0.6878 mA/cm^2
ions collected per pulse = 6.291e+10 cm^-2
final transit time = 0.527 us
COLD-ION CHECK
wp*t=0.5: cold s/s0=1.0551, law=1.1006
wp*t=1: cold s/s0=1.1652, law=1.1856
wp*t=3: cold s/s0=1.4766, law=1.4422
wp*t=10: cold s/s0=2.0292, law=1.9718
wp*t=30: cold s/s0=2.8162, law=2.7589
wp*t=100: cold s/s0=4.1225, law=4.0750
wp*t=1000: cold s/s0=8.7669, law=8.7402
largest cold/law difference = 4.19 %
it occurs at wp*t = 0.44 (no unit)
cold-ion sheath at pulse end = 6.584 cm
edge/ion-current integral ratio = 1.00650 (no unit)
late charge/Child charge = 1.0038 (no unit)
late s^3 excess: cold = 2.901, predicted = 2.884 (s0^3)
NEGLECTED EFFECTS
Bohm speed = 2624.6 m/s
Bohm-limited final thickness sm = 8.335 cm
pulse-end sheath with Bohm inflow = 5.764 cm
change from Bohm inflow = -11.55 %
voltage rise = 0.20 us; wp*rise = 4.99
cold-ion sheath with this rise = 6.532 cm
change from finite rise = -0.79 %
workpiece radius = 5.0 cm
cylinder matrix sheath = 1.425 cm
cylinder sheath at pulse end = 5.587 cm
change from curvature = -14.26 %
gas: 0.20 mTorr, 300 K
assumed collision cross-section = 3.0e-15 cm^2
ion free path = 51.8 cm
collision chance across final sheath = 11.8 %
sheath for pure N+ = 7.307 cm
change for pure N+ = 12.12 %
Debye length = 0.0105 cm
all assertions hold
```
